# Does an open polarization–voltage loop prove that a film is ferroelectric?: a numerical check

```python
"""Result under test: a linear capacitor C in parallel with a resistor R,
driven by V = V0 sin(w t), gives a closed ELLIPSE of integrated current Q
against V, with apparent remanent charge V0/(w R), apparent coercive voltage
V0/sqrt(1+(w R C)^2) and area pi V0^2/(w R), though nothing is ferroelectric.
Q is the charge passed through the terminals; the plates hold only C V.
For contrast, a two-state element with charge q_s*p obeys
tau dp/dt = V/V_s + p - p^3, where p = +1 and p = -1 are stable at V = 0.
SI units are used internally.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import cumulative_trapezoid, solve_ivp, trapezoid

# Model parameters
thickness = 10e-9
area = 1e-8                 # m^2, equal to 1e-4 cm^2
permittivity = 30.0
R = 500e3
V0 = 3.0
f = 1e3
offset = 0.1
q_s = 1e-9
V_static = 1.0
tau = 1e-6
pulse_length = 0.5e-3
samples = 20000

C = epsilon_0 * permittivity * area / thickness
w = 2 * np.pi * f
V_s = 1.5 * np.sqrt(3) * V_static


def close(value, expected, rel):
    return abs(value - expected) <= rel * abs(expected)


def passed_charge(t, v, resistance):
    """Integrate the sampled terminal current of the parallel circuit."""
    current = C * np.gradient(v, t, edge_order=2) + v / resistance
    return cumulative_trapezoid(current, t, initial=0.0)


def sine_cycle(amplitude, frequency):
    t = np.linspace(0, 1 / frequency, samples + 1)
    return t, amplitude * np.sin(2 * np.pi * frequency * t)


def remanence(q):
    """Half the opening at V = 0; the cycle starts at V = 0, rising."""
    return 0.5 * (q[samples // 2] - q[0])


def coercive_voltage(v, q):
    """Half the width of the loop at its mid-height."""
    centred = q - 0.5 * (q.max() + q.min())
    k = np.where(centred[:-1] * centred[1:] < 0)[0]
    assert len(k) == 2
    fraction = centred[k] / (centred[k] - centred[k + 1])
    crossing = v[k] + fraction * (v[k + 1] - v[k])
    return 0.5 * abs(crossing[0] - crossing[1])


def conic_fit(v, q):
    """Rms misfit and discriminant of the best general conic."""
    x = v / np.abs(v).max()
    y = q - 0.5 * (q.max() + q.min())
    y = y / np.abs(y).max()
    design = np.column_stack([x*x, x*y, y*y, x, y, np.ones_like(x)])
    _, singular, rows = np.linalg.svd(design, full_matrices=False)
    a, b, c = rows[-1][:3]
    return singular[-1] / np.sqrt(len(x)), b*b - 4*a*c


def two_state(t, voltage, start, max_step):
    solution = solve_ivp(
        lambda s, p: (voltage(s) / V_s + p - p**3) / tau,
        (t[0], t[-1]), [start], method="LSODA", t_eval=t,
        rtol=1e-8, atol=1e-10, max_step=max_step)
    assert solution.success
    return solution.y[0]


def switching_cycle(amplitude, frequency):
    """Second cycle of the two-state element, after one settling cycle."""
    t = np.linspace(0, 2 / frequency, 2 * samples + 1)
    p = two_state(t, lambda s: amplitude * np.sin(2*np.pi*frequency*s),
                  -1.0, 1 / (200 * frequency))
    return q_s * p[samples:]


# Linear circuit: loop built from the current, compared with the formulas
t, v = sine_cycle(V0, f)
q = passed_charge(t, v, R)
qr_formula = V0 / (w * R)
vc_formula = V0 / np.sqrt(1 + (w * R * C)**2)
qmax_formula = V0 * np.sqrt(C**2 + 1 / (w * R)**2)
vtop_formula = V0 * w * R * C / np.sqrt(1 + (w * R * C)**2)
area_formula = np.pi * V0**2 / (w * R)
qr, vc = remanence(q), coercive_voltage(v, q)
qmax = 0.5 * (q.max() - q.min())
top = np.argmax(q)
loop_area = trapezoid(v, q)
joule_heat = trapezoid(v**2 / R, t)
misfit, discriminant = conic_fit(v, q)
assert abs(q[-1] - q[0]) < 1e-6 * qmax
assert misfit < 1e-6 and discriminant < 0
assert close(qr, qr_formula, 1e-5)
assert close(vc, vc_formula, 1e-5)
assert close(qmax, qmax_formula, 1e-5)
assert t[top] > t[np.argmax(v)]
assert close(v[top], vtop_formula, 2e-3)  # limited by the time grid
assert loop_area > 0 and close(loop_area, area_formula, 1e-5)
assert close(loop_area, joule_heat, 1e-5)

# Without the resistor the loop must collapse
area_no_leak = trapezoid(v, passed_charge(t, v, np.inf))
assert abs(area_no_leak) < 1e-6 * loop_area

# With a constant R, a voltage offset must prevent closure
q_offset = passed_charge(t, v + offset, R)
gap = q_offset[-1] - q_offset[0]
assert close(gap, offset / (f * R), 1e-5)

# Triangular drive: closed, but not an ellipse
v_tri = np.interp(t * f, [0, 0.25, 0.75, 1], [0, V0, -V0, 0])
q_tri = passed_charge(t, v_tri, R)
qr_tri = remanence(q_tri)
misfit_tri, _ = conic_fit(v_tri, q_tri)
assert abs(q_tri[-1] - q_tri[0]) < 1e-6 * qmax
assert close(qr_tri, V0 / (8 * f * R), 1e-5)
assert misfit_tri > 1e-3

# Amplitude and frequency dependence of both elements
t_big, v_big = sine_cycle(2 * V0, f)
q_big = passed_charge(t_big, v_big, R)
t_half, v_half = sine_cycle(V0, f / 2)
q_half = passed_charge(t_half, v_half, R)
fe = switching_cycle(V0, f)
fe_big = switching_cycle(2 * V0, f)
fe_half = switching_cycle(V0, f / 2)
fe_slow = switching_cycle(V0, f / 10)
fe_vc = coercive_voltage(v, fe)
fe_vc_slow = coercive_voltage(v, fe_slow)
rc_amp_ratio = remanence(q_big) / qr
rc_freq_ratio = remanence(q_half) / qr
fe_amp_ratio = remanence(fe_big) / remanence(fe)
fe_freq_ratio = remanence(fe_half) / remanence(fe)
assert close(rc_amp_ratio, 2, 1e-5)
assert close(coercive_voltage(v_big, q_big), 2 * vc, 1e-5)
assert close(rc_freq_ratio, 2, 1e-5)
assert close(fe_amp_ratio, 1, 0.01)
assert close(fe_freq_ratio, 1, 0.01)
assert trapezoid(v, fe) > 0
# The finite response time delays switching and so raises the coercive
# voltage above its static value; this excess voltage shrinks at low f
assert abs(fe_vc_slow - V_static) < abs(fe_vc - V_static)
assert close(fe_vc_slow, V_static, 0.1)

# Two frequencies separate switched charge from leakage in this model;
# a relaxing dielectric, absent here, could pass for switched charge
leaky_qr = remanence(fe + q)
leaky_qr_half = remanence(fe_half + q_half)
intercept = (f * leaky_qr - 0.5 * f * leaky_qr_half) / (0.5 * f)
rc_intercept = (f * qr - 0.5 * f * remanence(q_half)) / (0.5 * f)
assert close(intercept, q_s, 0.01)  # small lag from finite response time
assert abs(rc_intercept) < 1e-4 * q_s

# Negative preset, then two equal positive pulses, each followed by a rest
L = pulse_length
knots = L * np.array([0, 0.5, 1, 2, 2.5, 3, 4, 4.5, 5, 6])
levels = V0 * np.array([0, -1, 0, 0, 1, 0, 0, 1, 0, 0])
tp = np.linspace(0, 6 * L, 12001)
vp = np.interp(tp, knots, levels)
rc_pulse = passed_charge(tp, vp, R)
fe_pulse = q_s * two_state(tp, lambda s: np.interp(s, knots, levels),
                           1.0, L / 100)
# Read the charge in mid-rest, away from the corners of the voltage
marks = np.searchsorted(tp, L * np.array([1.5, 3.5, 5.5]))
assert np.all(np.abs(vp[marks]) < 1e-9 * V0)
rc_first, rc_second = np.diff(rc_pulse[marks])
leaky_first, leaky_second = np.diff((rc_pulse + fe_pulse)[marks])
leak_formula = V0 * L / (2 * R)
assert close(rc_first, leak_formula, 1e-5)
assert abs(rc_first - rc_second) < 1e-6 * leak_formula
assert close(leaky_second, leak_formula, 1e-3)
assert close(leaky_first - leaky_second, 2 * q_s, 1e-3)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


to_uC_cm2 = 1e6 / (area * 1e4)
print("INPUTS")
show("Film thickness", thickness * 1e9, "nm")
show("Electrode area", area * 1e4, "cm^2")
show("Relative permittivity", permittivity)
show("Parallel resistance", R / 1e3, "kOhm")
show("Voltage amplitude", V0, "V")
show("Frequency", f / 1e3, "kHz")
print("LINEAR CIRCUIT, SINE DRIVE")
show("Capacitance", C * 1e12, "pF")
show("omega R C", w * R * C)
show("Plate charge at peak voltage", C * V0 * 1e9, "nC")
show("Apparent remanent charge", qr * 1e9, "nC")
show("Apparent remanent polarization", qr * to_uC_cm2, "uC/cm^2")
show("Apparent coercive voltage", vc, "V")
show("Largest centred charge", qmax * 1e9, "nC")
show("Voltage at largest charge, formula", vtop_formula, "V")
show("Loop area", loop_area * 1e9, "nJ")
show("Joule heat per period", joule_heat * 1e9, "nJ")
show("Conic misfit, sine (scaled axes)", misfit, digits=2)
print("OTHER DRIVES")
show("Voltage offset", offset, "V")
show("Gap per period with offset", gap * 1e9, "nC")
show("Remanent charge, triangular drive", qr_tri * 1e9, "nC")
show("Conic misfit, triangular (scaled axes)", misfit_tri, digits=2)
print("TWO-STATE ELEMENT")
show("Stable charge q_s", q_s * 1e9, "nC")
show("Static coercive voltage", V_static, "V")
show("Response time tau", tau * 1e6, "us")
show("Remanent charge at 1 kHz", remanence(fe) * 1e9, "nC")
show("Coercive voltage at 1 kHz", fe_vc, "V")
show("Coercive voltage at 0.1 kHz", fe_vc_slow, "V")
print("REMANENCE RATIOS")
show("Linear circuit, amplitude doubled", rc_amp_ratio)
show("Two-state element, amplitude doubled", fe_amp_ratio)
show("Linear circuit, frequency halved", rc_freq_ratio)
show("Two-state element, frequency halved", fe_freq_ratio)
print("LEAKY TWO-STATE ELEMENT")
show("Remanent charge at 1 kHz", leaky_qr * 1e9, "nC")
show("Remanent charge at 0.5 kHz", leaky_qr_half * 1e9, "nC")
show("Switched part from two frequencies", intercept * 1e9, "nC")
print("TWO EQUAL PULSES")
show("Pulse length", pulse_length * 1e3, "ms")
show("Linear circuit, first pulse", rc_first * 1e9, "nC")
show("Linear circuit, second pulse", rc_second * 1e9, "nC")
show("Leaky two-state, first pulse", leaky_first * 1e9, "nC")
show("Leaky two-state, second pulse", leaky_second * 1e9, "nC")
show("Leaky two-state, difference",
     (leaky_first - leaky_second) * 1e9, "nC")
print("PASS")
```

It prints:

```
INPUTS
Film thickness: 10 nm
Electrode area: 0.0001 cm^2
Relative permittivity: 30
Parallel resistance: 500 kOhm
Voltage amplitude: 3 V
Frequency: 1 kHz
LINEAR CIRCUIT, SINE DRIVE
Capacitance: 265.6 pF
omega R C: 0.8345
Plate charge at peak voltage: 0.7969 nC
Apparent remanent charge: 0.9549 nC
Apparent remanent polarization: 9.549 uC/cm^2
Apparent coercive voltage: 2.303 V
Largest centred charge: 1.244 nC
Voltage at largest charge, formula: 1.922 V
Loop area: 9 nJ
Joule heat per period: 9 nJ
Conic misfit, sine (scaled axes): 3.8e-14
OTHER DRIVES
Voltage offset: 0.1 V
Gap per period with offset: 0.2 nC
Remanent charge, triangular drive: 0.75 nC
Conic misfit, triangular (scaled axes): 0.019
TWO-STATE ELEMENT
Stable charge q_s: 1 nC
Static coercive voltage: 1 V
Response time tau: 1 us
Remanent charge at 1 kHz: 1.002 nC
Coercive voltage at 1 kHz: 1.168 V
Coercive voltage at 0.1 kHz: 1.038 V
REMANENCE RATIOS
Linear circuit, amplitude doubled: 2
Two-state element, amplitude doubled: 1.002
Linear circuit, frequency halved: 2
Two-state element, frequency halved: 0.9991
LEAKY TWO-STATE ELEMENT
Remanent charge at 1 kHz: 1.957 nC
Remanent charge at 0.5 kHz: 2.911 nC
Switched part from two frequencies: 1.003 nC
TWO EQUAL PULSES
Pulse length: 0.5 ms
Linear circuit, first pulse: 1.5 nC
Linear circuit, second pulse: 1.5 nC
Leaky two-state, first pulse: 3.5 nC
Leaky two-state, second pulse: 1.5 nC
Leaky two-state, difference: 2 nC
PASS
```
